# Midpoint critical point and Laplacian sign for two superposed atomic densities: a program that tests the result

```python
"""
Result under test: for rho = N[exp(-2 zeta rA) + exp(-2 zeta rB)], nuclei a
distance R apart, the midpoint is a bond critical point for every R > 0, and
its Laplacian 4 zeta rho_b (zeta - 2/R) is positive exactly when R > 2/zeta.
Symbols: rho_b = midpoint density; par / perp = along / across the axis;
f(r) = density of one atom; s(r) = -f'/(2f) = its local exponent.
The example superposes two free zinc atoms (Hartree-Fock densities).
Internal units are atomic units; printed units are nm and eV.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq
from pyscf import gto, scf, cc, lib

lib.num_threads(1)
BOHR = physical_constants["Bohr radius"][0] * 1e9
HARTREE = physical_constants["Hartree energy in eV"][0]


# ---------- model density, differentiated numerically from its definition
def model_density(point, zeta, R):
    x, y, z = point
    ra = np.sqrt(x**2 + y**2 + (z + R / 2)**2)
    rb = np.sqrt(x**2 + y**2 + (z - R / 2)**2)
    return np.exp(-2 * zeta * ra) + np.exp(-2 * zeta * rb)


def numeric_hessian(zeta, R):
    h = 1e-3 / zeta
    unit = np.eye(3) * h
    hess = np.zeros((3, 3))
    for i in range(3):
        for j in range(3):
            total = 0.0
            for a in (1, -1):
                for b in (1, -1):
                    total += a * b * model_density(
                        (a * unit[i] + b * unit[j]) / 2, zeta, R)
            hess[i, j] = total / h**2
    return hess


worst = 0.0
for zeta in (0.6, 1.0, 1.7):
    for zeta_R in (0.5, 1.5, 1.9, 2.1, 3.0, 6.0):
        R = zeta_R / zeta
        rho_b = model_density(np.zeros(3), zeta, R)
        eig = np.linalg.eigvalsh(numeric_hessian(zeta, R))
        par = 4 * zeta**2 * rho_b
        perp = -4 * zeta * rho_b / R
        scale = max(par, -perp)
        worst = max(worst, np.abs(eig - [perp, perp, par]).max() / scale)
        assert eig[0] < 0 and eig[1] < 0 and eig[2] > 0
        assert (eig.sum() > 0) == (R > 2 / zeta)
assert worst < 1e-4  # finite-difference truncation error

thresholds = []
for zeta in (0.6, 1.0, 1.7):
    root = brentq(lambda R: np.trace(numeric_hessian(zeta, R)),
                  0.7 / zeta, 5 / zeta)
    thresholds.append(root * zeta)
assert np.allclose(thresholds, 2.0, atol=1e-4)

# No other zero of the gradient: scan |grad ln rho| / (2 zeta), zeta = 1.
R_scan, step = 3.0, 1e-4
x, z = np.meshgrid(np.arange(0, 4.01, 0.05), np.arange(-5, 5.01, 0.05))
zero = np.zeros_like(x)


def log_density(xx, zz):
    return np.log(model_density((xx, zero, zz), 1.0, R_scan))


gx = (log_density(x + step, z) - log_density(x - step, z)) / (2 * step)
gz = (log_density(x, z + step) - log_density(x, z - step)) / (2 * step)
keep = np.hypot(x, z) > 0.3
keep &= np.hypot(x, np.abs(z) - R_scan / 2) > 0.02
smallest_gradient = (np.hypot(gx, gz) / 2)[keep].min()
assert smallest_gradient > 0.1

# Each nucleus is a maximum, also for nuclei that are close together.
rng = np.random.default_rng(1)
for R in (0.2, 1.0, 3.0):
    nucleus = np.array([0, 0, R / 2])
    for direction in rng.normal(size=(200, 3)):
        nearby = nucleus + 1e-3 * direction / np.linalg.norm(direction)
        assert model_density(nearby, 1.0, R) < model_density(nucleus, 1.0, R)
# On the segment the density rises from the midpoint to the nucleus.
segment = [model_density((0, 0, t), 1.0, 3.0) for t in np.linspace(0, 1.5, 60)]
assert np.all(np.diff(segment) > 0)


# ---------- zinc: densities from electronic-structure calculations
def even_tempered(counts):
    limits = ((0.03, 1e6), (0.2, 8e3), (0.15, 120.0))
    return [[l, [float(e), 1.0]] for l in range(3)
            for e in np.geomspace(*limits[l], counts[l])]


def run_hf(atoms, basis):
    mol = gto.M(atom=atoms, basis={"Zn": basis}, unit="Bohr", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    return mf


def derivatives(mol, dm, point):
    ao = mol.eval_gto("GTOval_sph_deriv2", np.array([point], float))[:, 0, :]
    second = ao[np.array([[4, 5, 6], [5, 7, 8], [6, 8, 9]])]
    value = ao[0] @ dm @ ao[0]
    grad = 2 * ao[1:4] @ dm @ ao[0]
    hess = 2 * (second @ (dm @ ao[0]) + ao[1:4] @ dm @ ao[1:4].T)
    return value, grad, hess


def superposed(mol, dm, R):
    """Midpoint density, curvatures and Laplacian of two free atoms."""
    value, _, hess = derivatives(mol, dm, (0, 0, R / 2))
    return 2 * value, 2 * hess[2, 2], 2 * hess[0, 0], 2 * np.trace(hess)


origin = [["Zn", (0, 0, 0)]]
small = run_hf(origin, even_tempered((20, 12, 8)))
large = run_hf(origin, even_tempered((24, 14, 10)))
dm_small, dm_large = small.make_rdm1(), large.make_rdm1()


def local_exponent(r):
    value, grad, _ = derivatives(large.mol, dm_large, (0, 0, r))
    return -grad[2] / (2 * value)


R_nm = 0.27
R = R_nm / BOHR
rows = []
for distance_nm in (R_nm, 0.40, 0.50):
    distance = distance_nm / BOHR
    r = distance / 2
    value, grad, hess = derivatives(large.mol, dm_large, (0, 0, r))
    s = local_exponent(r)
    slope = (local_exponent(r + 1e-3) - local_exponent(r - 1e-3)) / 2e-3
    identity = value * (4 * s**2 - 2 * slope - 4 * s / r)
    assert abs(identity - np.trace(hess)) < 1e-4 * np.abs(hess).max()
    assert abs(hess[0, 0] - grad[2] / r) < 1e-3 * abs(hess[0, 0])
    model_lap = 4 * s * 2 * value * (s - 2 / distance)
    rows.append((distance_nm, s, model_lap, 2 * np.trace(hess),
                 -4 * value * slope))

zeta = rows[0][1]
rho_b, par, perp, lap = superposed(large.mol, dm_large, R)
assert R > 2 / zeta and par > 0 and perp < 0 and lap > 0
rho_small, _, _, lap_small = superposed(small.mol, dm_small, R)
assert abs(lap_small / lap - 1) < 0.05  # convergence of the Gaussian basis


def atom_laplacian(r):
    return np.trace(derivatives(large.mol, dm_large, (0, 0, r))[2])


radii = np.arange(4.0, 0.05, -0.02)
first_negative = next(i for i, r in enumerate(radii) if atom_laplacian(r) < 0)
change = brentq(atom_laplacian, radii[first_negative],
                radii[first_negative - 1])

# ---------- effects left out of the superposed Hartree-Fock densities
relativistic = scf.RHF(small.mol).x2c()
relativistic._eri = small._eri
relativistic.kernel()
assert relativistic.converged
rho_rel, _, _, lap_rel = superposed(small.mol, relativistic.make_rdm1(), R)

pair_results = []
for basis in ("def2-svp", "def2-tzvp"):
    atom = run_hf(origin, basis)
    pair = run_hf([["Zn", (0, 0, -R / 2)], ["Zn", (0, 0, R / 2)]], basis)
    free = superposed(atom.mol, atom.make_rdm1(), R)
    value, grad, hess = derivatives(pair.mol, pair.make_rdm1(), (0, 0, 0))
    assert np.abs(grad).max() < 1e-5
    pair_results.append((basis, free[0], value, free[3], np.trace(hess),
                         hess[2, 2], hess[0, 0],
                         (pair.e_tot - 2 * atom.e_tot) * HARTREE))

correlated = cc.CCSD(atom, frozen=9)
correlated.verbose = 0
correlated.kernel()
assert correlated.converged
dm_cc = correlated.make_rdm1(ao_repr=True)
assert abs(np.sum(dm_cc * atom.get_ovlp()) - 30) < 1e-6
rho_cc, _, _, lap_cc = superposed(atom.mol, dm_cc, R)
rho_ref, _, _, lap_ref = superposed(atom.mol, atom.make_rdm1(), R)

# ---------- printed numbers
D, L = BOHR**-3, BOHR**-5
print("MODEL TESTS")
print(f"largest relative curvature error: {worst:.1e}")
print("zeta*R at zero Laplacian:", " ".join(f"{t:.5f}" for t in thresholds))
print(f"least |grad ln rho|/(2 zeta) off midpoint: {smallest_gradient:.3f}")
print("ZINC PAIR, SUPERPOSED HARTREE-FOCK ATOMS")
print(f"separation R: {R_nm:.2f} nm")
print(f"local exponent zeta at midpoint: {zeta / BOHR:.3f} nm^-1")
print(f"model threshold 2/zeta: {2 / zeta * BOHR:.4f} nm")
print(f"zeta*R: {zeta * R:.3f}")
print(f"midpoint density: {rho_b * D:.2f} nm^-3 = {rho_b:.5f} bohr^-3")
print(f"model curvature par: {4 * zeta**2 * rho_b * L:.0f} nm^-5")
print(f"model curvature perp: {-4 * zeta * rho_b / R * L:.0f} nm^-5")
print(f"model Laplacian: {rows[0][2] * L:.0f} nm^-5"
      f" = {rows[0][2]:.5f} bohr^-5")
print(f"actual curvature par: {par * L:.0f} nm^-5")
print(f"actual curvature perp: {perp * L:.0f} nm^-5")
print(f"actual Laplacian: {lap * L:.0f} nm^-5 = {lap:.5f} bohr^-5")
print(f"outermost sign change (R < {8 * BOHR:.2f} nm):"
      f" R = {2 * change * BOHR:.4f} nm")
print("R/nm, s/nm^-1, Laplacians/nm^-5: model, actual, s' term")
for d, s, model, actual, term in rows:
    print(f"{d:.2f} {s / BOHR:.3f} {model * L:.1f}"
          f" {actual * L:.1f} {term * L:.1f}")
print("BASIS CONVERGENCE, small minus large basis")
print(f"basis functions: {small.mol.nao} and {large.mol.nao}")
print(f"density shift: {100 * (rho_small / rho_b - 1):.3f} %")
print(f"Laplacian shift: {100 * (lap_small / lap - 1):.3f} %")
print("NEGLECTED EFFECTS AT THE SAME R")
print(f"scalar relativity, density: {100 * (rho_rel / rho_small - 1):.2f} %")
print(f"scalar relativity, Laplacian: {100 * (lap_rel / lap_small - 1):.2f} %")
print(f"CCSD correlation, density: {100 * (rho_cc / rho_ref - 1):.2f} %")
print(f"CCSD correlation, Laplacian: {100 * (lap_cc / lap_ref - 1):.2f} %")
for name, free_rho, rho, free_lap, full_lap, c_par, c_perp, e in pair_results:
    print(f"interacting HF pair, {name}:")
    print(f" density free, pair: {free_rho * D:.2f}, {rho * D:.2f} nm^-3")
    print(f" Laplacian free, pair: {free_lap * L:.0f},"
          f" {full_lap * L:.0f} nm^-5")
    print(f" pair curvatures par, perp: {c_par * L:.0f},"
          f" {c_perp * L:.0f} nm^-5")
    print(f" interaction energy: {e:.3f} eV")
print("finished without a failed check")
```

It prints:

```
MODEL TESTS
largest relative curvature error: 6.0e-06
zeta*R at zero Laplacian: 2.00000 2.00000 2.00000
least |grad ln rho|/(2 zeta) off midpoint: 0.196
ZINC PAIR, SUPERPOSED HARTREE-FOCK ATOMS
separation R: 0.27 nm
local exponent zeta at midpoint: 14.218 nm^-1
model threshold 2/zeta: 0.1407 nm
zeta*R: 3.839
midpoint density: 160.46 nm^-3 = 0.02378 bohr^-3
model curvature par: 129738 nm^-5
model curvature perp: -33797 nm^-5
model Laplacian: 62144 nm^-5 = 0.02579 bohr^-5
actual curvature par: 157183 nm^-5
actual curvature perp: -33797 nm^-5
actual Laplacian: 89589 nm^-5 = 0.03718 bohr^-5
outermost sign change (R < 0.42 nm): R = 0.0724 nm
R/nm, s/nm^-1, Laplacians/nm^-5: model, actual, s' term
0.27 14.218 62144.0 89588.9 27444.9
0.40 12.820 11729.9 11548.7 -181.2
0.50 13.055 3795.3 3714.6 -80.6
BASIS CONVERGENCE, small minus large basis
basis functions: 96 and 116
density shift: -0.140 %
Laplacian shift: -2.214 %
NEGLECTED EFFECTS AT THE SAME R
scalar relativity, density: 1.18 %
scalar relativity, Laplacian: 5.31 %
CCSD correlation, density: 6.30 %
CCSD correlation, Laplacian: 4.40 %
interacting HF pair, def2-svp:
 density free, pair: 156.63, 182.28 nm^-3
 Laplacian free, pair: 106319, 73894 nm^-5
 pair curvatures par, perp: 162341, -44223 nm^-5
 interaction energy: 0.496 eV
interacting HF pair, def2-tzvp:
 density free, pair: 164.18, 189.81 nm^-3
 Laplacian free, pair: 70512, 43692 nm^-5
 pair curvatures par, perp: 127712, -42010 nm^-5
 interaction energy: 0.519 eV
finished without a failed check
```
